# Photoionization of a Short-Range Level and of a Hydrogenic Donor: a numerical check

```python
# Result under test: photoionization of a zero-range s level,
#   sigma = (32 pi alpha / 3 n) kappa k^3 / (k^2 + kappa^2)^3,
# peaks at photon energy = 2 * binding energy, whereas the hydrogenic 1s
# cross section is largest at threshold and falls monotonically.
# kappa: inverse decay length of the bound state; k: final wave number;
# x = photon energy / binding energy = 1 + (k/kappa)^2; n: refractive index;
# alpha: fine-structure constant. Reduced units: hbar = m = kappa = 1, and
# reduced cross sections are in units of alpha / (n kappa^2).
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import spherical_jn, spherical_yn, eval_genlaguerre

pi = np.pi


def integral(f, a, b):
    return quad(f, a, b, epsabs=1e-11, epsrel=1e-10, limit=300)[0]


def from_dipole(k, radial_integral):
    """Golden rule; final radial wave has unit amplitude at infinity."""
    omega = (1 + k**2) / 2
    return 4 * pi**2 * omega * 2 / (pi * k) * radial_integral**2 / 3


def free_p(k, r):
    return k * r * spherical_jn(1, k * r)


def u_zero_range(r):
    return np.sqrt(2) * np.exp(-r)


def u_1s(r):
    return 2 * r * np.exp(-r)


def dipole_free(k, bound):
    return integral(lambda r: bound(r) * r * free_p(k, r), 0, 40)


def zero_range_formula(x):
    return 32 * pi / 3 * (x - 1)**1.5 / x**3


def hydrogen_formula(x):
    k = np.sqrt(x - 1)
    return (512 * pi**2 / 3 / x**4 * np.exp(-4 * np.arctan(k) / k)
            / (-np.expm1(-2 * pi / k)))


def peak_position(sigma_of_x):
    res = minimize_scalar(lambda x: -sigma_of_x(x), bounds=(1.02, 4),
                          method="bounded", options={"xatol": 1e-7})
    return res.x


# Zero-range level: dipole integral by quadrature against the derived law
def zero_range_numeric(x):
    k = np.sqrt(x - 1)
    return from_dipole(k, dipole_free(k, u_zero_range))


for x in (1.05, 1.5, 2.0, 4.0, 8.0):
    assert abs(zero_range_numeric(x) / zero_range_formula(x) - 1) < 1e-6
peak_zero = peak_position(zero_range_numeric)
assert abs(peak_zero - 2) < 1e-4

# Sum rule: the integral over photon energy must equal 2 pi^2
# (substitution x = 1 + t^2, photon energy = x / 2)
fraction_zero = integral(lambda t: zero_range_formula(1 + t * t) * t,
                         0, np.inf) / (2 * pi**2)
assert abs(fraction_zero - 1) < 1e-6


# Square well of radius R with the same binding energy, both states exact
def square_well(R):
    q = brentq(lambda t: t / np.tan(t) + R, pi / 2, pi - 1e-6) / R
    depth = q**2 + 1
    inner = np.exp(-R) / np.sin(q * R)
    norm = (integral(lambda r: (inner * np.sin(q * r))**2, 0, R)
            + integral(lambda r: np.exp(-2 * r), R, 40))
    tail = 1 / np.sqrt(norm)

    def sigma(x):
        k = np.sqrt(x - 1)
        p = np.sqrt(k**2 + depth)
        j, y = spherical_jn(1, k * R), spherical_yn(1, k * R)
        dj = k * spherical_jn(1, k * R, derivative=True)
        dy = k * spherical_yn(1, k * R, derivative=True)
        logder = (p * spherical_jn(1, p * R, derivative=True)
                  / spherical_jn(1, p * R))
        delta = np.arctan((dj - logder * j) / (dy - logder * y))
        c, s = np.cos(delta), np.sin(delta)
        b = (c * j - s * y) / spherical_jn(1, p * R)
        inside = integral(lambda r: inner * np.sin(q * r) * r * k * r * b
                          * spherical_jn(1, p * r), 0, R)
        outside = integral(lambda r: np.exp(-r) * r * k * r
                           * (c * spherical_jn(1, k * r)
                              - s * spherical_yn(1, k * r)), R, 40)
        return from_dipole(k, tail * (inside + outside))
    return sigma, tail**2 / 2


well_rows = []
for R in (0.5, 0.1):
    sigma_well, tail_gain = square_well(R)
    well_rows.append((R, peak_position(sigma_well),
                      sigma_well(2.0) / zero_range_formula(2.0), tail_gain))
assert abs(well_rows[1][1] - 2) < 5e-3
assert abs(well_rows[1][1] - 2) < abs(well_rows[0][1] - 2)
assert abs(well_rows[1][2] / well_rows[1][3] - 1) < 5e-3


# Hydrogenic level: length-form integral with the Coulomb p wave
def coulomb_p(k, r):
    return float(mp.re(mp.coulombf(1, -1 / k, k * r)))


hydrogen_error = 0.0
for x in (1.04, 1.5, 2.0, 5.0):
    k = np.sqrt(x - 1)
    radial = quad(lambda r: u_1s(r) * r * coulomb_p(k, r), 0, 35,
                  epsabs=1e-9, epsrel=1e-8, limit=100)[0]
    hydrogen_error = max(hydrogen_error, abs(
        from_dipole(k, radial) / hydrogen_formula(x) - 1))
assert hydrogen_error < 1e-5

threshold_h = 512 * pi**2 / (3 * np.exp(4))
assert abs(hydrogen_formula(1 + 1e-6) / threshold_h - 1) < 1e-5
slope_h = (hydrogen_formula(1 + 1e-4) / threshold_h - 1) / 1e-4
assert abs(slope_h + 8 / 3) < 2e-3

# Monotonic fall, with the analytic bound on the logarithmic derivative
for k in np.geomspace(0.05, 50, 200):
    h = 1e-4
    up = hydrogen_formula(1 + (k * np.exp(h))**2)
    down = hydrogen_formula(1 + (k * np.exp(-h))**2)
    assert np.log(up / down) / (2 * h) < -3 * k**2 / (1 + k**2)


# Oscillator strength of hydrogenic bound lines plus continuum must be 1
def line_strength(level):
    norm = np.sqrt((2 / level)**3
                   / (2 * level * (level + 1) * level * (level - 1)))

    def u_np(r):
        s = 2 * r / level
        return norm * r * s * np.exp(-s / 2) * eval_genlaguerre(
            level - 2, 3, s)
    radial = integral(lambda r: u_1s(r) * r * u_np(r), 0, 50)
    return (1 - 1 / level**2) * radial**2 / 3


last = 40
lines = [line_strength(level) for level in range(2, last + 1)]
fraction_lines = sum(lines) + lines[-1] * last**3 / (2 * (last + 0.5)**2)
fraction_cont = integral(lambda t: hydrogen_formula(1 + t * t) * t,
                         0, np.inf) / (2 * pi**2)
assert abs(fraction_lines + fraction_cont - 1) < 1e-4


# Control: 1s bound state but free final wave
def control(x):
    k = np.sqrt(x - 1)
    return from_dipole(k, dipole_free(k, u_1s))


peak_control = peak_position(control)
assert abs(peak_control - 10 / 7) < 1e-4
control_power = np.log(control(1.002) / control(1.001)) / np.log(2)
assert abs(control_power - 1.5) < 0.02

# Energy-normalized p-wave density near the centre, divided by r^2
k_low, r_low = 0.1, 1e-3
density_c = 2 / (pi * k_low) * coulomb_p(k_low, r_low)**2 / r_low**4
density_f = 2 / (pi * k_low) * free_p(k_low, r_low)**2 / r_low**4
assert abs(density_c / (4 / 9 * (1 + k_low**2)) - 1) < 2e-3
assert abs(density_f / (2 * k_low**3 / (9 * pi)) - 1) < 1e-4


# High-energy exponents
def tail_power(f, x=1e8):
    return np.log(f(2 * x) / f(x)) / np.log(2)


power_zero, power_h = tail_power(zero_range_formula), tail_power(hydrogen_formula)
assert abs(power_zero + 1.5) < 1e-3 and abs(power_h + 3.5) < 2e-3
ratio_max = threshold_h / zero_range_formula(2.0)
assert abs(ratio_max - 128 * pi / np.exp(4)) < 1e-10

# Worked example in SI units
mass_ratio, index, binding_ev = 0.1, 3.5, 0.2
permittivity = index**2
mass = mass_ratio * const.m_e
alpha = const.fine_structure
kappa = np.sqrt(2 * mass * binding_ev * const.e) / const.hbar
sigma_peak = 4 * pi * alpha / (3 * index * kappa**2)
# Same peak from the golden rule with SI constants and quadrature
radial_si = dipole_free(1.0, u_zero_range) * kappa**-1.5
strength = 2 * mass / (3 * pi * const.hbar**2 * kappa) * radial_si**2
omega_si = 2 * binding_ev * const.e / const.hbar
sigma_si = (pi * omega_si * const.e**2 * strength
            / (index * const.epsilon_0 * const.c))
assert abs(sigma_si / sigma_peak - 1) < 1e-6
bohr = const.physical_constants["Bohr radius"][0] * permittivity / mass_ratio
donor_ev = const.hbar**2 / (2 * mass * bohr**2) / const.e
sigma_donor = threshold_h * alpha * bohr**2 / index

print("INPUT mass ratio, index, permittivity:", mass_ratio, index, permittivity)
print(f"Short-range binding energy: {binding_ev:.3f} eV")
print(f"Short-range decay length 1/kappa: {1e9 / kappa:.4f} nm")
print(f"Short-range peak photon energy: {peak_zero * binding_ev:.4f} eV")
print(f"Short-range peak cross section: {sigma_peak * 1e4:.4e} cm^2")
print(f"Donor effective Bohr radius: {bohr * 1e9:.4f} nm")
print(f"Donor binding energy: {donor_ev * 1e3:.4f} meV")
print(f"Donor threshold cross section: {sigma_donor * 1e4:.4e} cm^2")
print(f"Ratio donor/short-range maxima: {sigma_donor / sigma_peak:.2f}")
print("SPECTRA in alpha/(n kappa^2); last column: example level, cm^2")
print("x | zero-range | hydrogenic | short-range example")
print(f"1.00 | {zero_range_formula(1.0):.4f} | {threshold_h:.4f} | 0")
for x in (1.1, 1.25, 1.5, 2.0, 3.0, 5.0, 10.0):
    z = zero_range_formula(x)
    cm2 = z * alpha / (index * kappa**2) * 1e4
    print(f"{x:.2f} | {z:.4f} | {hydrogen_formula(x):.4f} | {cm2:.3e}")
print(f"Peak x, zero range, numerical: {peak_zero:.5f}")
print(f"Ratio of maxima at equal kappa: {ratio_max:.4f}")
print(f"Hydrogenic initial relative slope in x: {slope_h:.4f}")
print(f"Hydrogenic largest relative quadrature error: {hydrogen_error:.1e}")
print(f"Sum-rule fraction, zero-range continuum: {fraction_zero:.6f}")
print(f"Sum-rule fraction, hydrogenic continuum: {fraction_cont:.5f}")
print(f"Sum-rule fraction, hydrogenic lines: {fraction_lines:.5f}")
print("SQUARE WELL: kappa R | peak x | sigma/zero-range at x=2 | tail gain")
for R, peak, gain, tail_gain in well_rows:
    print(f"{R:.1f} | {peak:.5f} | {gain:.5f} | {tail_gain:.5f}")
print(f"Control (1s to free wave) peak x: {peak_control:.5f}")
print(f"Control threshold power of (x-1): {control_power:.4f}")
print(f"Central p density at k a=0.1, Coulomb (reduced): {density_c:.5f}")
print(f"Central p density at k a=0.1, free (reduced): {density_f:.3e}")
print(f"High-energy powers, zero range, hydrogenic: {power_zero:.4f}, {power_h:.4f}")
print("tests ok")
```

It prints:

```
INPUT mass ratio, index, permittivity: 0.1 3.5 12.25
Short-range binding energy: 0.200 eV
Short-range decay length 1/kappa: 1.3802 nm
Short-range peak photon energy: 0.4000 eV
Short-range peak cross section: 1.6637e-16 cm^2
Donor effective Bohr radius: 6.4824 nm
Donor binding energy: 9.0667 meV
Donor threshold cross section: 2.7030e-14 cm^2
Ratio donor/short-range maxima: 162.47
SPECTRA in alpha/(n kappa^2); last column: example level, cm^2
x | zero-range | hydrogenic | short-range example
1.00 | 0.0000 | 30.8511 | 0
1.10 | 0.7962 | 23.8980 | 3.162e-17
1.25 | 2.1447 | 16.9018 | 8.518e-17
1.50 | 3.5104 | 10.2346 | 1.394e-16
2.00 | 4.1888 | 4.5579 | 1.664e-16
3.00 | 3.5104 | 1.4113 | 1.394e-16
5.00 | 2.1447 | 0.3077 | 8.518e-17
10.00 | 0.9048 | 0.0363 | 3.594e-17
Peak x, zero range, numerical: 2.00000
Ratio of maxima at equal kappa: 7.3652
Hydrogenic initial relative slope in x: -2.6662
Hydrogenic largest relative quadrature error: 3.3e-12
Sum-rule fraction, zero-range continuum: 1.000000
Sum-rule fraction, hydrogenic continuum: 0.43500
Sum-rule fraction, hydrogenic lines: 0.56500
SQUARE WELL: kappa R | peak x | sigma/zero-range at x=2 | tail gain
0.5 | 2.03653 | 1.76053 | 1.68714
0.1 | 2.00029 | 1.10654 | 1.10621
Control (1s to free wave) peak x: 1.42857
Control threshold power of (x-1): 1.4928
Central p density at k a=0.1, Coulomb (reduced): 0.44844
Central p density at k a=0.1, free (reduced): 7.074e-05
High-energy powers, zero range, hydrogenic: -1.5000, -3.4999
tests ok
```
